\section*{Van Roosbroeck–Shockley relation and radiative recombination in a parabolic GaAs model}

\section{Problem}

A homogeneous, isotropic semiconductor has refractive index $n_r(E)$ and absorption coefficient $\alpha(E)$ at photon energy $E$. It absorbs weakly: light travels many wavelengths before it is absorbed, so photon modes inside the material are well defined.

(a) Find the rate $r_0(E)$, per volume and photon energy, at which the material spontaneously emits photons in thermal equilibrium, in terms of $\alpha$ and $n_r$. Extend the result to electrons and holes with separate quasi-Fermi levels.

(b) Take one spin-degenerate conduction band and heavy- and light-hole bands, all parabolic and isotropic, with a direct gap $E_g$, a constant momentum matrix element and no electron--hole attraction. Find the coefficient $B$ in the emission rate $R=Bnp$ for dilute electron and hole densities $n$ and $p$.

(c) Evaluate $B$ at $T=300$ K ($kT=25.85$ meV) for rough GaAs values: $E_g=1.42$ eV, masses $m_e=0.067$, $m_{hh}=0.50$, $m_{lh}=0.08$ in units of $m_0$, Kane energy $E_P=25$ eV and $n_r=3.6$. Judge what the model leaves out.

The rates count photons created inside the material, before reabsorption or escape. Formulas are in SI form, with $e>0$. The Kane energy is defined by $E_P=2|P|^2/m_0$, where $P=\langle S|p_x|X\rangle$ connects the $s$-like conduction and $p$-like valence orbitals.

\section{First estimate by scaling}

An electron can emit only if there is a hole at its own wave vector, because the photon carries almost no momentum. Holes are heavy and spread over about $N_v=2(m_{hh}kT/2\pi\hbar^2)^{3/2}$ states per volume, so a state is empty of its valence electron with probability of order $p/N_v$. If $A$ is the emission rate of a matched pair, then $B\sim A/N_v$.

The rate $A$ is of order the optical frequency times the fine-structure constant times $(v/c)^2$, with $m_0v^2\sim E_P$:
\[
A\sim\frac1{137}\,\frac{E_g}{\hbar}\,\frac{E_P}{m_0c^2}
=\frac{1}{137}\,(2.16\times10^{15}\ \mathrm{s^{-1}})\,\frac{25}{5.11\times10^5}
\approx 7.7\times10^8\ \mathrm{s^{-1}} .
\]
With $\hbar c=197.3$ eV\,nm,
\[
\frac{2\pi\hbar^2}{m_{hh}kT}=\frac{2\pi(197.3)^2}{0.50\,(5.11\times10^5)(0.02585)}\ \mathrm{nm^2}=37.0\ \mathrm{nm^2},
\]
so $N_v=2/(37.0)^{3/2}\ \mathrm{nm^{-3}}=8.9\times10^{18}\ \mathrm{cm^{-3}}$ and $B\sim 9\times10^{-11}\ \mathrm{cm^3/s}$.

\section{Exact solution of the model}

\subsection{Photon flux and detailed balance}

A photon has wave number $q=n_rE/\hbar c$. With two polarizations, the number of modes per volume in $dq$ is $2\cdot4\pi q^2dq/(2\pi)^3=q^2dq/\pi^2$. Let $n_g=n_r+E\,dn_r/dE$ be the group index. Then $dq/dE=n_g/\hbar c$, and the mode density and photon velocity are
\[
\rho(E)=\frac{n_r^2n_gE^2}{\pi^2\hbar^3c^3},\qquad
v_g=\frac1\hbar\frac{dE}{dq}=\frac{c}{n_g}.
\]
In their product the group index cancels:
\begin{equation}
\Phi(E)=\rho v_g=\frac{n_r^2E^2}{\pi^2\hbar^3c^2}.
\label{flux}
\end{equation}
As a test, modes were counted in a periodic box with an index rising by $0.6$ per eV, for which $n_g=4.45$ at the gap. The count times the velocity was $1.0007$ times Eq.~\eqref{flux}.

In equilibrium each mode holds $N_B=1/(e^{E/kT}-1)$ photons. The coefficient $\alpha$ is the net loss per length, upward transitions minus stimulated downward ones, so photons disappear at the net rate $\alpha v_g\rho N_B$. Detailed balance requires spontaneous emission to replace them at each energy separately:
\begin{equation}
r_0(E)=\alpha(E)\,\frac{n_r^2E^2}{\pi^2\hbar^3c^2}\,\frac{1}{e^{E/kT}-1}.
\label{vrs}
\end{equation}
This is the van Roosbroeck--Shockley relation. It assumes nothing about the bands.

\subsection{Separate quasi-Fermi levels}

Let a pair of levels $E_c-E_v=E$ have electron occupations $f_c$ and $f_v$, with quasi-Fermi levels $F_c$ and $F_v$. A mode with $N$ photons has field matrix elements squared proportional to $N$ for absorption and $N+1$ for emission, with the same electronic factor. Hence
\begin{align*}
\text{net absorption}&\propto N[f_v(1-f_c)-f_c(1-f_v)]=N(f_v-f_c),\\
\text{spontaneous emission}&\propto f_c(1-f_v).
\end{align*}
For a Fermi function, $(1-f)/f=e^{(\mathcal E-F)/kT}$, where $\mathcal E$ is the level energy. With $\Delta\mu=F_c-F_v$ this gives
\[
\frac{f_v(1-f_c)}{f_c(1-f_v)}=e^{(E_c-F_c)/kT}e^{-(E_v-F_v)/kT}=e^{(E-\Delta\mu)/kT}.
\]
Dividing numerator and denominator by $f_c(1-f_v)$,
\[
\frac{f_c(1-f_v)}{f_v-f_c}=\frac1{e^{(E-\Delta\mu)/kT}-1}.
\]
The ratio is the same for all pairs of energy $E$, so it survives the sum over pairs:
\begin{equation}
r(E)=\frac{\alpha(E)\,\Phi(E)}{e^{(E-\Delta\mu)/kT}-1},
\label{general}
\end{equation}
where $\alpha$ is now taken at the actual occupations. For $E<\Delta\mu$ the absorption is negative, which is optical gain. The denominator is negative too, and $r$ stays positive.

\subsection{Matrix element}

For $\mathbf k$ along $z$, a heavy-hole state is $(X+iY)\!\uparrow\!/\sqrt2$ and a light-hole state is $\sqrt{2/3}\,Z\!\uparrow-(X+iY)\!\downarrow\!/\sqrt6$. Sum $|\langle S\sigma|p_i|\psi\rangle|^2$ over the conduction spins $\sigma$ and the components $i$. The results are $|P|^2(\frac12+\frac12)$ and $|P|^2(\frac23+\frac16+\frac16)$, both equal to $|P|^2$. Averaging over the directions of $\mathbf k$ gives each polarization one third:
\begin{equation}
M^2=\frac{|P|^2}{3}=\frac{m_0E_P}{6}.
\label{matrix}
\end{equation}
Diagonalizing the angular momentum for many directions of $\mathbf k$ confirmed the factor $0.3333$ for both bands.

\subsection{Absorption coefficient}

Let a wave with vector potential $A_0\cos\omega t$ act through $H'=(e/m_0)\mathbf A\cdot\mathbf p$. Half of the cosine, $A_0e^{-i\omega t}/2$, drives upward transitions. With full valence and empty conduction bands the golden rule gives, per volume and time,
\[
W=\frac{2\pi}{\hbar}\left(\frac{eA_0}{2m_0}\right)^2M^2\sum_hJ_h
=\frac{\pi e^2A_0^2M^2}{2\hbar m_0^2}\sum_hJ_h .
\]
The pair energy is $E_g+\hbar^2k^2/2\mu_h$, with reduced mass $\mu_h=m_em_h/(m_e+m_h)$. Each hole band has two valence states per $\mathbf k$; the conduction spins are already summed in $M^2$. Thus
\[
J_h=2\int\!\frac{d^3k}{(2\pi)^3}\,\delta\!\left(E_g+\frac{\hbar^2k^2}{2\mu_h}-E\right)
=\frac{k^2}{\pi^2}\,\frac{\mu_h}{\hbar^2k}
=\frac1{2\pi^2}\left(\frac{2\mu_h}{\hbar^2}\right)^{3/2}\!\sqrt{E-E_g},
\]
where $k=\sqrt{2\mu_h(E-E_g)}/\hbar$ was inserted last. The electric amplitude is $\omega A_0$, so the intensity is $I=\frac12n_r\varepsilon_0c\,\omega^2A_0^2$. Then
\begin{equation}
\alpha=\frac{\hbar\omega W}{I}=\frac{\pi e^2M^2}{n_r\varepsilon_0c\,m_0^2\,\omega}\sum_hJ_h .
\label{alpha}
\end{equation}
At $0.1$ eV above the gap this is $7678\ \mathrm{cm^{-1}}$. The growth rate of the two-level Rabi probabilities, summed over the pair continuum under a weak drive, gave the same value.

\subsection{Spontaneous rate of a pair}

Insert Eq.~\eqref{alpha} with $\omega=E/\hbar$ into $\alpha\Phi$:
\begin{equation}
\alpha\Phi=\frac{\pi e^2M^2\hbar}{n_r\varepsilon_0cm_0^2E}\,\frac{n_r^2E^2}{\pi^2\hbar^3c^2}\sum_hJ_h
=A(E)\sum_hJ_h,\qquad
A(E)=\frac{n_re^2E\,M^2}{\pi\varepsilon_0\hbar^2m_0^2c^3}.
\label{A}
\end{equation}
$A$ is the emission rate of an empty valence state below a filled conduction level. The quantized field shows this directly. The energy density of a wave is $I/v_g=\frac12n_rn_g\varepsilon_0\omega^2A_0^2$. Setting it to one photon, $\hbar\omega/V$, gives $(A_0/2)^2=\hbar/(2n_rn_g\varepsilon_0\omega V)$. Emission into the empty mode has this strength, so with $V\rho$ modes per energy
\[
\frac{2\pi}{\hbar}\,\frac{e^2M^2}{m_0^2}\,\frac{\hbar}{2n_rn_g\varepsilon_0\omega V}\,V\rho
=\frac{\pi e^2M^2}{n_rn_g\varepsilon_0m_0^2\omega}\,\frac{n_r^2n_gE^2}{\pi^2\hbar^3c^3}=A(E).
\]

\subsection{The coefficient $B$}

Since $E_g\gg kT$, the Bose factor in Eq.~\eqref{vrs} is $e^{-E/kT}$ to high accuracy. Put $E=E_g+\epsilon$ and note $A\propto E$. The energy integral is
\[
\int_0^\infty(E_g+\epsilon)\sqrt\epsilon\,e^{-\epsilon/kT}d\epsilon
=\Gamma(\tfrac32)(kT)^{3/2}E_g+\Gamma(\tfrac52)(kT)^{5/2}
=\tfrac{\sqrt\pi}2(kT)^{3/2}\left(E_g+\tfrac32kT\right).
\]
Multiplying by the prefactor of $J_h$ and using
\[
\frac1{2\pi^2}\left(\frac{2\mu_h}{\hbar^2}\right)^{3/2}\frac{\sqrt\pi}{2}(kT)^{3/2}
=2\left(\frac{\mu_hkT}{2\pi\hbar^2}\right)^{3/2},
\]
one finds
\[
R_0=A(E_g+\tfrac32kT)\,e^{-E_g/kT}\sum_h2\left(\frac{\mu_hkT}{2\pi\hbar^2}\right)^{3/2}.
\]
For nondegenerate carriers, multiplying the two thermal densities removes the Fermi level:
\[
n_0p_0=4\left(\frac{kT}{2\pi\hbar^2}\right)^3m_e^{3/2}\sum_hm_h^{3/2}\,e^{-E_g/kT}.
\]
The ratio is
\begin{equation}
B=\frac{R_0}{n_0p_0}=\frac12\left(\frac{2\pi\hbar^2}{kT}\right)^{3/2}A(E_g+\tfrac32kT)\,
\frac{\sum_h\mu_h^{3/2}}{m_e^{3/2}\sum_hm_h^{3/2}}.
\label{B}
\end{equation}
Away from equilibrium, while both carriers stay dilute, $R$ and $np$ both grow by $e^{\Delta\mu/kT}$. Hence $R=Bnp$ with the same $B$, and the excess over equilibrium is $B(np-n_0p_0)$.

\subsection{Numbers}

The reduced masses are $0.0591$ and $0.0365\,m_0$, and $A=1.90\times10^9\ \mathrm{s^{-1}}$. In units of $m_0$ the mass ratio in Eq.~\eqref{B} is
\[
\frac{0.01436+0.00696}{0.01734\,(0.3536+0.0226)}=3.27 .
\]
With $(2\pi\hbar^2/m_0kT)^{3/2}=7.97\times10^{-20}\ \mathrm{cm^3}$,
\[
B=\tfrac12(7.97\times10^{-20})(1.90\times10^9)(3.27)
=2.5\times10^{-10}\ \mathrm{cm^3/s}=2.5\times10^{-16}\ \mathrm{m^3/s}.
\]
Integrating Eq.~\eqref{vrs} numerically gives $R_0=1419\ \mathrm{cm^{-3}s^{-1}}$ at an intrinsic density of $2.395\times10^6\ \mathrm{cm^{-3}}$, and the same $B$. So does a sum of $A$ over occupied pairs in $\mathbf k$ space.

In this model, without electron--hole attraction, the spectrum follows $E\sqrt{E-E_g}\,e^{-E/kT}$. Its maximum, where $1/E+1/[2(E-E_g)]=1/kT$, lies close to $E_g+kT/2$, at $1.433$ eV or $865$ nm. The full width at half maximum is $47$ meV. A few electrons in material with $10^{17}\ \mathrm{cm^{-3}}$ holes have the radiative lifetime $1/Bp=40$ ns.

\section{Comparison of the estimate with the solution}

The estimate, $8.7\times10^{-11}\ \mathrm{cm^3/s}$ before rounding, is low by a factor of $2.85$. The factor can be traced.

With $e^2/4\pi\varepsilon_0\hbar c=1/137$ and Eq.~\eqref{matrix}, Eq.~\eqref{A} is $2n_r/3=2.4$ times the scaling form of $A$. The energy $E_g+\frac32kT$ in place of $E_g$ adds a factor $1.03$.

For heavy holes alone, $\mu_h/(m_em_h)=1/(m_e+m_h)$, so Eq.~\eqref{B} is $A$ divided by a density of states with the total mass of the pair. This replaces $0.50$ by $0.567$ and lowers the estimate by $0.83$. Light holes then multiply it by
\[
\frac{1+(\mu_{lh}/\mu_{hh})^{3/2}}{1+(m_{lh}/m_{hh})^{3/2}}=\frac{1.485}{1.064}=1.40 .
\]
They hold $6\%$ of the holes but give a third of the emission, because they sit at small $k$, where the electrons are. The product $2.4\times1.03\times0.83\times1.40$ accounts for the difference. The scaling picture is sound; its largest omission is the optical prefactor.

\section{Where the dilute, free-carrier result fails}

\subsection{High injection}

Dense electrons obey Fermi statistics. Relative to a Boltzmann distribution of the same density, the Fermi function has more weight at large $k$, where fewer holes are found, so $R/np$ falls. Hole degeneracy acts in the same direction but more weakly, by emptying the small-$k$ hole states that overlap the electrons. For $n=p=10^{17}$, $10^{18}$ and $3\times10^{18}\ \mathrm{cm^{-3}}$ it is $2.4$, $2.1$ and $1.6\times10^{-10}\ \mathrm{cm^3/s}$. At the highest density $\Delta\mu$ exceeds the gap by $81$ meV, so the model has gain in that interval. In all three cases Eq.~\eqref{general} agreed with the direct $\mathbf k$ sum to one part in $10^6$.

The opposite limit is a conduction band filled throughout the range of the holes. Each hole then recombines at the rate $A(E)$ of its own pair. Thermal heavy holes pair with electrons about $0.3$ eV above the band edge, so in the model $R$ saturates near $1.2\,Ap$ with the $A$ found above, and only for $n$ of order $10^{20}\ \mathrm{cm^{-3}}$, where the parabolic band no longer describes GaAs. In this limit $R/np$ is of order $A/n$. At $3\times10^{18}\ \mathrm{cm^{-3}}$ this would be $6\times10^{-10}\ \mathrm{cm^3/s}$, well above the computed value: the electrons are far from covering all the holes.

\subsection{Electron--hole attraction}

Attraction raises the probability of finding both carriers at one point, and the emission rate with it. Let $\mathcal R=\hbar^2/2\mu a^2$ be the exciton Rydberg, $a$ the exciton radius and $\theta=kT/\mathcal R$. A free pair has thermal contact density $(\mu kT/2\pi\hbar^2)^{3/2}=\theta^{3/2}/(8\pi^{3/2}a^3)$. The bound $s$ states have $|\phi_q(0)|^2=1/(\pi a^3q^3)$ and energy $-\mathcal R/q^2$. Continuum states are enhanced by the Sommerfeld factor of the hydrogen problem. With $s=\epsilon/kT$ and $y=2\pi/\sqrt{s\theta}$, the rate is multiplied by
\[
F=\frac{2}{\sqrt\pi}\int_0^\infty\!\sqrt s\,e^{-s}\,\frac{y}{1-e^{-y}}\,ds
+\frac{8\sqrt\pi}{\theta^{3/2}}\sum_{q=1}^\infty\frac{e^{1/(q^2\theta)}}{q^3}.
\]
The slow factor $E$ in the emission rate is held fixed here. A radial diagonalization, which does not use the Sommerfeld factor, agreed with $F$ within $0.5\%$ for both hole bands.

Here each hole band is treated separately. In the real crystal the bands meet at $k=0$ and the attraction mixes them, so the numbers are estimates. For a static dielectric constant of $12.9$ the Rydbergs are $4.8$ and $3.0$ meV, well below $kT$, yet the effect is large. Averaged over the hole bands, the continuum gives $3.1$ and the bound states $1.3$, so $F=4.4$ and $B$ becomes $1.1\times10^{-9}\ \mathrm{cm^3/s}$. This is the unscreened, dilute limit. At $n=p=10^{17}\ \mathrm{cm^{-3}}$ the Debye length, $9.6$ nm, is shorter than the exciton radii of $11.6$ and $18.7$ nm. A Debye-screened potential gives $F=3.1$ and $B\approx7.6\times10^{-10}\ \mathrm{cm^3/s}$. Static screening is itself rough at this density. Relation \eqref{vrs} is untouched: the attraction enters through $\alpha$. It also changes the spectrum, because the added absorption is strongest near and just below the gap, and the emission moves there too.

\subsection{Bands, temperature and reabsorption}

Each of these changes is made alone, for dilute free carriers. Warped valence bands with rough Luttinger parameters $7.0$, $2.1$, $2.9$ give $2.0\times10^{-10}\ \mathrm{cm^3/s}$; nearly all of this change comes from the heavier density-of-states mass of the heavy holes that these parameters imply, $0.59$ in place of $0.50$, and little from the warping itself. Conduction-band nonparabolicity, with the matrix element held fixed, lowers $B$ by $2\%$. At $350$ K, with the gap falling by a rough $0.45$ meV/K, $B=1.9\times10^{-10}\ \mathrm{cm^3/s}$, mostly through the factor $T^{-3/2}$.

At the free-carrier emission peak the model's absorption length is $1/\alpha=3.4\ \mu$m; unscreened attraction would shorten it to about $0.9\ \mu$m at the same energy. A flat face to air passes only rays within the critical angle, $\sin\theta_c=1/n_r$, a fraction $(1-\cos\theta_c)/2=2.0\%$ of isotropic emission even without reflection inside the cone. In a layer much thicker than $3.4\ \mu$m most photons therefore create new pairs, and the net radiative loss of carriers can be far below $Bnp$.

\subsection{The real material}

The parameters are rough typical values for GaAs, and none is far from the usual range. $B$ is proportional to $E_P$, whose accepted values scatter by some ten per cent or more. Coefficients reported for GaAs near room temperature are roughly a few times $10^{-10}\ \mathrm{cm^3/s}$, the order found here. That agreement does not validate the free-carrier model. Real carriers attract each other, which in the estimates above raises the internal rate by a factor of $4.4$ in the dilute limit and $3.1$ at $10^{17}\ \mathrm{cm^{-3}}$, while reabsorption lowers the apparent rate in thick layers. The value $2.5\times10^{-10}\ \mathrm{cm^3/s}$ is thus an order of magnitude for the material. The full set of computed values is in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature: 300 K
Thermal energy kT: 25.85 meV
Gap (rough): 1.42 eV
Kane energy EP (rough): 25 eV
Refractive index (rough): 3.6
Static dielectric constant (rough): 12.9
Electron mass (rough): 0.067 m0
Heavy-hole mass (rough): 0.5 m0
Light-hole mass (rough): 0.08 m0
Reduced mass, heavy hole: 0.05908 m0
Reduced mass, light hole: 0.03646 m0
Mode test: index slope: 0.6 1/eV
Mode test: group index: 4.452
Mode test: counted flux / formula: 1.00068
Direction-averaged strength, heavy hole: 0.333333
Direction-averaged strength, light hole: 0.333333
Absorption 0.1 eV above gap, formula: 7678 1/cm
Absorption 0.1 eV above gap, Rabi sum: 7678 1/cm
Emission peak energy: 1.4332 eV
Wavelength at that energy: 865.1 nm
Emission full width at half maximum: 47.25 meV
Spontaneous rate A at Eg + 3kT/2: 1.899e+09 1/s
Intrinsic density: 2.395e+06 cm^-3
Equilibrium emission rate R0: 1419 cm^-3 s^-1
B from absorption integral: 2.4735e-10 cm^3/s
B from k-sum of emission: 2.4735e-10 cm^3/s
B from closed form: 2.4735e-10 cm^3/s
B from closed form, SI: 2.473e-16 m^3/s
Low-injection lifetime at doping 1e17 cm^-3: 40.43 ns
B at n = p = 1e+17 cm^-3: 2.423e-10 cm^3/s
  quasi-Fermi splitting minus gap: -153.4 meV
B at n = p = 1e+18 cm^-3: 2.059e-10 cm^3/s
  quasi-Fermi splitting minus gap: -15.19 meV
B at n = p = 3e+18 cm^-3: 1.582e-10 cm^3/s
  quasi-Fermi splitting minus gap: 81.13 meV
Exciton Rydberg, heavy hole: 4.831 meV
Exciton Rydberg, light hole: 2.981 meV
Exciton radius, heavy hole: 11.55 nm
Exciton radius, light hole: 18.72 nm
Debye length at n = p = 1e17 cm^-3: 9.599 nm
Coulomb factor, continuum part: 3.105
Coulomb factor, bound part: 1.332
Coulomb factor, unscreened total: 4.437
Coulomb factor, Debye-screened at 1e17 cm^-3: 3.084
B with unscreened attraction: 1.097e-09 cm^3/s
B with screened attraction: 7.629e-10 cm^3/s
Luttinger parameters (rough): 7.0 2.1 2.9
B with warped valence bands: 1.984e-10 cm^3/s
Nonparabolicity of conduction band: 0.613 1/eV
B with nonparabolic conduction band: 2.42e-10 cm^3/s
Gap slope with temperature (rough): -0.45 meV/K
B at 350 K: 1.941e-10 cm^3/s
Absorption length at emission peak: 3.385 um
Escape-cone fraction per face: 1.968 %
\end{verbatim}
